# Choosing and testing the Ewald parameter for KKR structure constants: a numerical check

```python
"""
Ewald evaluation of KKR structure constants and the choice of its parameter eta.

Result under test (Hartree atomic units, kappa2 = 2E):
  G(r) = sum_R exp(ik.R) g(r-R),  (Laplacian + kappa2) g = delta,
  G(r) = -cos(kappa r)/(4 pi r) + sum_L D_L kappa^-l j_l(kappa r) Y_L(r), r < b.
D_L is a reciprocal sum + a real-space sum + an on-site term, split at eta.
The total is independent of eta; the cutoffs follow from tail bounds; the
cheapest eta is close to sqrt(pi)/volume^(1/3) for equal costs per vector,
as long as kappa2/(4 eta^2) is small compared with ln(1/eps).
All D_L are reported as b^(l+1) D_L/(2l-1)!!, b = nearest-neighbour distance.
The reference values come from direct sums that contain no eta.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import (lpmv, gamma, gammaincc, spherical_jn,
                           spherical_in, spherical_kn)

PI = math.pi
LMAX = 4
LM = [(l, m) for l in range(LMAX + 1) for m in range(-l, l + 1)]
ELL = np.array([l for l, m in LM])
I_POW = 1j ** ELL

# model lattice: fcc
A_LAT = 7.0
ENERGY = 0.3
KAPPA2 = 2 * ENERGY
EPS = 1e-8
CELL = A_LAT / 2 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
REC = 2 * PI * np.linalg.inv(CELL).T
VOL = abs(np.linalg.det(CELL))
VOL_REC = (2 * PI) ** 3 / VOL
K_VEC = 2 * PI / A_LAT * np.array([0.3, 0.2, 0.1])
B_NN = A_LAT / math.sqrt(2)
COVER_REAL = A_LAT / 2                     # largest distance to a lattice point
COVER_REC = math.sqrt(5) * PI / A_LAT
SCALE = np.array([B_NN ** (l + 1) / math.prod(range(1, 2 * l, 2))
                  for l in range(LMAX + 1)])

_x, _w = np.polynomial.legendre.leggauss(80)
NODE, WEIGHT = (_x + 1) / 2, _w / 2        # Gauss-Legendre rule on [0, 1]


def lattice_points(basis, cutoff, shift=None):
    """All vectors v = n.basis + shift with |v| <= cutoff."""
    shift = np.zeros(3) if shift is None else shift
    dual = np.linalg.inv(basis).T
    n_max = np.ceil(cutoff * np.linalg.norm(dual, axis=1)).astype(int) + 1
    axes = [np.arange(-n, n + 1) for n in n_max]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    v = grid @ basis + shift
    return v[np.sum(v * v, axis=1) <= cutoff ** 2]


def without_origin(v):
    return v[np.sum(v * v, axis=1) > 1e-12]


def conj_harmonics(v):
    """Complex conjugates of Y_lm for the directions of v, rows ordered as LM."""
    r = np.linalg.norm(v, axis=1)
    c = np.clip(v[:, 2] / r, -1, 1)
    phi = np.arctan2(v[:, 1], v[:, 0])
    rows = []
    for l, m in LM:
        p = abs(m)
        norm = math.sqrt((2 * l + 1) / (4 * PI)
                         * math.factorial(l - p) / math.factorial(l + p))
        y = norm * lpmv(p, l, c) * np.exp(1j * p * phi)
        if m < 0:
            y = (-1) ** p * np.conj(y)
        rows.append(np.conj(y))
    return np.array(rows)


def radial_integrals(r, kappa2, eta):
    """int_eta^inf xi^(2l) exp(-r^2 xi^2 + kappa2/(4 xi^2)) dxi, l = 0..LMAX."""
    v_max = 0.5 * np.log1p(60 / (eta * r) ** 2)
    xi = eta * np.exp(v_max[:, None] * NODE)
    core = np.exp(-(r[:, None] * xi) ** 2 + kappa2 / (4 * xi ** 2))
    core *= xi * WEIGHT * v_max[:, None]
    return np.array([np.sum(core * xi ** (2 * l), axis=1)
                     for l in range(LMAX + 1)])


def ewald_parts(kappa2, eta, r_cut, q_cut, phase_sign=1):
    """Scaled reciprocal, real-space and on-site parts; numbers of vectors."""
    q = lattice_points(REC, q_cut, K_VEC)
    qn = np.linalg.norm(q, axis=1)
    damp = np.exp((kappa2 - qn ** 2) / (4 * eta ** 2)) / (kappa2 - qn ** 2)
    rec = 4 * PI / VOL * I_POW * np.sum(
        conj_harmonics(q) * qn ** ELL[:, None] * damp, axis=1)
    r = without_origin(lattice_points(CELL, r_cut))
    rn = np.linalg.norm(r, axis=1)
    phase = np.exp(1j * phase_sign * (r @ K_VEC))
    integral = radial_integrals(rn, kappa2, eta)
    real = -2.0 ** (ELL + 1) / math.sqrt(PI) * np.sum(
        conj_harmonics(r) * phase * rn ** ELL[:, None] * integral[ELL], axis=1)
    site = np.zeros(len(LM), complex)
    x = kappa2 / (4 * eta ** 2)
    site[0] = -eta / PI * sum(x ** n / (math.factorial(n) * (2 * n - 1))
                              for n in range(120))
    s = SCALE[ELL]
    return s * rec, s * real, s * site, len(q), len(r)


def tail_sum_bound(term, cutoff, width, cover, cell_volume):
    """Upper bound of the lattice sum of a decreasing radial term beyond cutoff."""
    length = math.sqrt(cutoff ** 2 + 60 * width ** 2) - cutoff
    t = cutoff + length * NODE
    near = term(cutoff) * ((cutoff + cover) ** 3
                           - max(cutoff - cover, 0) ** 3) / 3
    far = np.sum(length * WEIGHT * term(t) * (t + cover) ** 2)
    return 4 * PI / cell_volume * (near + far)


def real_tail(r_cut, kappa2, eta):
    grow = math.exp(max(kappa2, 0) / (4 * eta ** 2))

    def bound(l):
        pre = (SCALE[l] * grow * 2 ** l / math.sqrt(PI)
               * math.sqrt((2 * l + 1) / (4 * PI)) * gamma(l + 0.5))
        return tail_sum_bound(
            lambda r: pre * r ** (-l - 1.0) * gammaincc(l + 0.5, (eta * r) ** 2),
            r_cut, 1 / eta, COVER_REAL, VOL)
    return max(bound(l) for l in range(LMAX + 1))


def rec_tail(q_cut, kappa2, eta):
    def bound(l):
        pre = SCALE[l] * 4 * PI / VOL * math.sqrt((2 * l + 1) / (4 * PI))
        return tail_sum_bound(
            lambda q: pre * q ** l * np.exp((kappa2 - q * q) / (4 * eta ** 2))
            / (q * q - kappa2), q_cut, 2 * eta, COVER_REC, VOL_REC)
    return max(bound(l) for l in range(LMAX + 1))


def choose_cutoffs(kappa2, eta, eps):
    """Cutoffs for which each of the two tail bounds equals eps/2."""
    kap = math.sqrt(max(kappa2, 0))
    r_cut = brentq(lambda c: math.log(real_tail(c, kappa2, eta) / (eps / 2)),
                   0.5 / eta, 15 / eta)
    q_low = 1.05 * max(math.sqrt(2 * LMAX) * eta, kap)
    q_cut = brentq(lambda c: math.log(rec_tail(c, kappa2, eta) / (eps / 2)),
                   q_low, kap + 30 * eta)
    return r_cut, q_cut


def ewald(kappa2, eta, eps=EPS, phase_sign=1):
    return sum(ewald_parts(kappa2, eta, *choose_cutoffs(kappa2, eta, eps),
                           phase_sign)[:3])


def max_abs(v):
    return float(np.max(np.abs(v)))


# ---------- reference values without any eta ----------
R_DIR = without_origin(lattice_points(CELL, 95.0))
RN_DIR = np.linalg.norm(R_DIR, axis=1)
YR_DIR = conj_harmonics(R_DIR) * np.exp(1j * (R_DIR @ K_VEC))


def direct_negative(decay):
    """Unscaled D_L at kappa2 = -decay^2 from the plain lattice sum."""
    hankel = np.array([decay ** (l + 1) * 2 / PI * spherical_kn(l, decay * RN_DIR)
                       for l in range(LMAX + 1)])
    d = -np.sum(YR_DIR * hankel[ELL], axis=1)
    d[0] += decay / math.sqrt(4 * PI)
    return d


def regular_wave(kappa2, r):
    k = math.sqrt(abs(kappa2))
    f = spherical_jn if kappa2 > 0 else spherical_in
    return np.array([f(l, k * r) / k ** l for l in range(LMAX + 1)])[ELL]


def direct_positive(kappa2, r=2.0):
    """Scaled D_L at kappa2 > 0: interpolation from negative energies of the
    partial waves of G at radius r < b, plus the exact interpolation remainder."""
    decays = [0.4, 0.6, 0.8, 1.0, 1.2]
    x = [-g * g for g in decays]
    wave = np.zeros(len(LM), complex)
    for i, g in enumerate(decays):
        lagrange = math.prod((kappa2 - x[j]) / (x[i] - x[j])
                             for j in range(len(x)) if j != i)
        p = direct_negative(g) * regular_wave(x[i], r)
        p[0] -= math.cosh(g * r) / (math.sqrt(4 * PI) * r)
        wave += lagrange * p
    q = lattice_points(REC, 28.0, K_VEC)
    qn = np.linalg.norm(q, axis=1)
    rest = 1 / (kappa2 - qn ** 2)
    for xi in x:
        rest = rest * (kappa2 - xi) / (qn ** 2 - xi)
    bessel = np.array([spherical_jn(l, qn * r) for l in range(LMAX + 1)])[ELL]
    wave += 4 * PI / VOL * I_POW * np.sum(conj_harmonics(q) * bessel * rest, axis=1)
    wave[0] += math.cos(math.sqrt(kappa2) * r) / (math.sqrt(4 * PI) * r)
    return SCALE[ELL] * wave / regular_wave(kappa2, r)


eta0 = math.sqrt(PI) / VOL ** (1 / 3)

# covering radii used in the tail bounds
rng = np.random.default_rng(1)
for basis, cover in ((CELL, COVER_REAL), (REC, COVER_REC)):
    pts = rng.random((4000, 3)) @ basis
    near = lattice_points(basis, 4 * cover)
    dist = np.sqrt(np.min(np.sum((pts[:, None] - near[None]) ** 2, axis=2), axis=1))
    assert 0.85 * cover < dist.max() <= cover * (1 + 1e-12)

# radial integral against high-precision quadrature of its definition
for l, eta_t in ((0, eta0), (4, eta0), (4, 0.1)):
    exact = mp.quad(lambda s: s ** (2 * l) * mp.exp(-(B_NN * s) ** 2
                    + KAPPA2 / (4 * s * s)),
                    [eta_t, 1.2 * eta_t, 2 * eta_t, 1, 2, 4])
    got = radial_integrals(np.array([B_NN]), KAPPA2, eta_t)[l, 0]
    assert abs(got / float(exact) - 1) < 1e-11

# Poisson identity that makes the eta derivative vanish
q = lattice_points(REC, 14 * eta0, K_VEC)
qn = np.linalg.norm(q, axis=1)
side_q = 2 * PI * I_POW / (VOL * eta0 ** 3) * np.sum(
    conj_harmonics(q) * qn ** ELL[:, None] * np.exp(-(qn / (2 * eta0)) ** 2), axis=1)
side_r = 2.0 ** (ELL + 1) * eta0 ** (2 * ELL) / math.sqrt(PI) * np.sum(
    YR_DIR * RN_DIR ** ELL[:, None] * np.exp(-(eta0 * RN_DIR) ** 2), axis=1)
side_r[0] += 1 / PI
assert max_abs(side_q - side_r) < 1e-12

# Ewald result against the references
neg_dev = max_abs(ewald(-0.64, eta0, 1e-12) - SCALE[ELL] * direct_negative(0.8))
assert neg_dev < 1e-11
reference = direct_positive(KAPPA2)
pos_dev = max_abs(ewald(KAPPA2, eta0, 1e-12) - reference)
assert pos_dev < 1e-9

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_ang = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"fcc lattice constant: {A_LAT:.1f} bohr, cell volume: {VOL:.2f} bohr^3")
print(f"nearest-neighbour distance b: {B_NN:.4f} bohr")
print(f"energy: {ENERGY:.2f} hartree = {ENERGY*hartree_ev:.3f} eV")
print(f"kappa^2: {KAPPA2:.2f} bohr^-2; target eps: {EPS:.0e} (scaled D_L)")
print("k:", np.round(K_VEC, 5), "bohr^-1")
print(f"balanced eta0: {eta0:.5f} bohr^-1 = {eta0/bohr_ang:.5f} angstrom^-1")
s_lead = math.sqrt(math.log(1 / EPS))
print(f"leading estimate: s = {s_lead:.3f}, R_c = {s_lead/eta0:.2f} bohr, "
      f"Q_c = {2*eta0*s_lead:.3f} bohr^-1")
print(f"leading vector count in each sum: {4*s_lead**3/(3*math.sqrt(PI)):.1f}")
print(f"Ewald minus direct sum, kappa^2=-0.64 bohr^-2: {neg_dev:.1e} (scaled)")
print(f"Ewald minus eta-free reference, E>0: {pos_dev:.1e} (scaled)")

# cheapest eta with the cutoffs of the tail bounds
for ratio in (1.0, 10.0):
    def cost(log_eta):
        r_c, q_c = choose_cutoffs(KAPPA2, math.exp(log_eta), EPS)
        return ratio * r_c ** 3 / VOL + q_c ** 3 / VOL_REC
    best = math.exp(minimize_scalar(
        cost, bounds=(math.log(0.4 * eta0), math.log(3 * eta0)),
        method="bounded", options={"xatol": 1e-4}).x)
    rule = eta0 * ratio ** (1 / 6)
    assert abs(best / rule - 1) < 0.1
    print(f"t_R/t_K = {ratio:.0f}: cheapest eta {best:.4f}, rule {rule:.4f} bohr^-1")

# independence of eta, each eta with its own cutoffs
print("own cutoffs: eta/eta0, R_c (bohr), Q_c (bohr^-1), N_R, N_K, error (scaled)")
totals, site_rows = [], []
for factor in (0.5, 0.7, 1.0, 1.4, 2.0):
    r_c, q_c = choose_cutoffs(KAPPA2, factor * eta0, EPS)
    rec, real, site, n_q, n_r = ewald_parts(KAPPA2, factor * eta0, r_c, q_c)
    totals.append(rec + real + site)
    site_rows.append((factor, rec[0].real, real[0].real, site[0].real,
                      totals[-1][0].real))
    err = max_abs(totals[-1] - reference)
    assert err <= EPS
    print(f"  {factor:.1f}  {r_c:6.2f}  {q_c:6.3f}  {n_r:5d}  {n_q:5d}  {err:.1e}")
spread = max(max_abs(u - v) for u in totals for v in totals)
assert spread <= 2 * EPS
print(f"largest difference between these eta: {spread:.1e} (scaled)")
print("D_00 scaled: eta/eta0, reciprocal, real-space, on-site, total")
for row in site_rows:
    print("  %.1f  %12.8f  %12.8f  %12.8f  %12.8f" % row)
print("scaled D_lm at eta0 (dimensionless):")
for lm in ((1, 0), (2, 0), (3, 0), (4, 0)):
    z = totals[2][LM.index(lm)]
    print(f"  l={lm[0]} m={lm[1]}: {z.real:+.8f} {z.imag:+.8f} i")

# fixed cutoffs: truncation error against its bound
r_fix, q_fix = choose_cutoffs(KAPPA2, eta0, EPS)
print("cutoffs fixed at eta0 values: eta/eta0, error, real bound, recip. bound")
for factor in (0.6, 0.8, 1.0, 1.25, 1.6):
    eta = factor * eta0
    err = max_abs(sum(ewald_parts(KAPPA2, eta, r_fix, q_fix)[:3]) - reference)
    b_r, b_q = real_tail(r_fix, KAPPA2, eta), rec_tail(q_fix, KAPPA2, eta)
    assert err <= b_r + b_q + 1e-9         # 1e-9: accuracy of the reference
    print(f"  {factor:.2f}  {err:.1e}  {b_r:.1e}  {b_q:.1e}")

# rounding at small eta
room = math.log(EPS / (100 * np.finfo(float).eps))
eta_floor = math.sqrt(KAPPA2 / (4 * room))
err_floor = max_abs(ewald(KAPPA2, eta_floor) - reference)
eta_bad = math.sqrt(KAPPA2 / 120)
err_bad = max_abs(ewald(KAPPA2, eta_bad) - reference)
assert err_floor <= EPS < err_bad
print(f"allowed kappa^2/(4 eta^2): {room:.2f}; eta floor {eta_floor:.4f} bohr^-1")
print(f"error at the floor: {err_floor:.1e} (scaled)")
print(f"eta {eta_bad:.4f} bohr^-1, exponent {KAPPA2/(4*eta_bad**2):.0f}: "
      f"error {err_bad:.1e} (scaled)")
print(f"floor exceeds eta0 above E = {2*room*eta0**2:.2f} hartree")

# deliberate faults: what a comparison of two eta sees
eta1 = 1.3 * eta0
no_site = [sum(ewald_parts(KAPPA2, e, *choose_cutoffs(KAPPA2, e, EPS))[:2])
           for e in (eta0, eta1)]
seen_site = max_abs(no_site[0] - no_site[1])
assert seen_site > 1e-3
flip = ewald(KAPPA2, eta0, phase_sign=-1) - ewald(KAPPA2, eta1, phase_sign=-1)
seen_even, seen_odd = max_abs(flip[ELL % 2 == 0]), max_abs(flip[ELL % 2 == 1])
assert seen_even <= 2 * EPS and seen_odd > 1e-3
far = (ewald(KAPPA2, 3 * eta0, phase_sign=-1)
       - ewald(KAPPA2, 3.5 * eta0, phase_sign=-1))
assert max_abs(far) <= 2 * EPS
wrong = [ewald(ENERGY, e) for e in (eta0, eta1)]
seen_unit, true_unit = max_abs(wrong[0] - wrong[1]), max_abs(wrong[0] - reference)
assert seen_unit <= 2 * EPS and true_unit > 1e-2
print("faults: difference between eta0 and 1.3 eta0 (scaled)")
print(f"  on-site term omitted: {seen_site:.2e}")
print(f"  wrong real-space phase: even l {seen_even:.1e}, odd l {seen_odd:.2e}")
print(f"  same phase fault, 3 eta0 against 3.5 eta0 (real-space sums empty): {max_abs(far):.1e}")
print(f"  kappa^2 = E instead of 2E: {seen_unit:.1e}, true error {true_unit:.2e}")
print("all tests passed")
```

Output:

```
fcc lattice constant: 7.0 bohr, cell volume: 85.75 bohr^3
nearest-neighbour distance b: 4.9497 bohr
energy: 0.30 hartree = 8.163 eV
kappa^2: 0.60 bohr^-2; target eps: 1e-08 (scaled D_L)
k: [0.26928 0.17952 0.08976] bohr^-1
balanced eta0: 0.40194 bohr^-1 = 0.75956 angstrom^-1
leading estimate: s = 4.292, R_c = 10.68 bohr, Q_c = 3.450 bohr^-1
leading vector count in each sum: 59.5
Ewald minus direct sum, kappa^2=-0.64 bohr^-2: 2.0e-15 (scaled)
Ewald minus eta-free reference, E>0: 6.8e-14 (scaled)
t_R/t_K = 1: cheapest eta 0.3989, rule 0.4019 bohr^-1
t_R/t_K = 10: cheapest eta 0.5803, rule 0.5900 bohr^-1
own cutoffs: eta/eta0, R_c (bohr), Q_c (bohr^-1), N_R, N_K, error (scaled)
  0.5   27.46   2.187    958     15  3.1e-11
  0.7   19.33   3.031    368     42  1.9e-11
  1.0   13.56   4.363    134    125  1.9e-11
  1.4    9.78   6.206     42    343  3.3e-11
  2.0    6.95   9.049     12   1068  8.6e-11
largest difference between these eta: 9.1e-11 (scaled)
D_00 scaled: eta/eta0, reciprocal, real-space, on-site, total
  0.5    8.56843321   -4.99947154   -2.87464816    0.69431351
  0.7    1.94148126   -0.43733354   -0.80983421    0.69431351
  1.0    0.78200619   -0.02185177   -0.06584090    0.69431351
  1.4    0.26454511   -0.00025528    0.43002368    0.69431351
  2.0   -0.26633646   -0.00000005    0.96065002    0.69431351
scaled D_lm at eta0 (dimensionless):
  l=1 m=0: +0.00000000 +0.82858382 i
  l=2 m=0: +0.83356755 +0.00000000 i
  l=3 m=0: +0.00000000 +0.87900635 i
  l=4 m=0: +2.80039130 +0.00000000 i
cutoffs fixed at eta0 values: eta/eta0, error, real bound, recip. bound
  0.60  9.2e-04  1.8e-01  4.5e-31
  0.80  2.3e-07  8.5e-05  5.2e-16
  1.00  1.9e-11  5.0e-09  5.0e-09
  1.25  6.0e-07  9.0e-16  1.5e-04
  1.60  7.9e-04  5.3e-28  1.9e-01
allowed kappa^2/(4 eta^2): 13.02; eta floor 0.1073 bohr^-1
error at the floor: 8.4e-11 (scaled)
eta 0.0707 bohr^-1, exponent 30: error 3.4e-03 (scaled)
floor exceeds eta0 above E = 4.21 hartree
faults: difference between eta0 and 1.3 eta0 (scaled)
  on-site term omitted: 3.90e-01
  wrong real-space phase: even l 2.1e-11, odd l 7.29e-01
  same phase fault, 3 eta0 against 3.5 eta0 (real-space sums empty): 2.5e-11
  kappa^2 = E instead of 2E: 3.6e-11, true error 1.12e+00
all tests passed
```
